# Sandwich covariance of least-squares film parameters under a wrong noise model: a numerical check

```python
# RESULT UNDER TEST: least squares with assumed noise covariance S, W = S^-1,
# and true noise covariance C gives parameters with the sandwich covariance
#   V = A^-1 B A^-1,  A = J^T W J,  B = J^T W C W J,  J = d(model)/d(parameters).
# For S = C and Gaussian noise with fixed C, V is the inverse Fisher matrix.
# Example: SiO2 film on Si, normal-incidence reflectance; parameters are the
# thickness d (nm) and the constant a in the film index n = a + b/wavelength^2.
# Optical constants are rough typical values; all lengths are in nm.
import numpy as np
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import multivariate_normal, norm

rng = np.random.default_rng(2718)
TRUE = np.array([500.0, 1.448])
CAUCHY_B = 3600.0
WHITE, DRIFT, CORR_LENGTH = 0.0005, 0.0010, 40.0
LAM = np.linspace(450.0, 800.0, 71)
N_FITS = 12000


def silicon_index(lam):
    return 3.545 + 2.97e4 / lam**2 + 4.06e10 / lam**4


def film(theta, lam=LAM):
    """Closed-form reflectance (M,N) and derivatives (M,2,N), no absorption."""
    theta = np.atleast_2d(theta)
    d, a = theta[:, :1], theta[:, 1:]
    n, ns = a + CAUCHY_B / lam**2, silicon_index(lam)
    r1, r2 = (1 - n) / (1 + n), (n - ns) / (n + ns)
    phase = 4 * np.pi * n * d / lam
    c, s = np.cos(phase), np.sin(phase)
    den = 1 + (r1 * r2)**2 + 2 * r1 * r2 * c
    p = (1 - r1**2) * (1 - r2**2)
    by_phase = -2 * r1 * r2 * s * p / den**2
    by_r1 = 2*r1*(1 - r2**2)/den + p*(2*r1*r2**2 + 2*r2*c)/den**2
    by_r2 = 2*r2*(1 - r1**2)/den + p*(2*r2*r1**2 + 2*r1*c)/den**2
    by_d = by_phase * 4 * np.pi * n / lam
    by_a = (by_phase * 4 * np.pi * d / lam - by_r1 * 2 / (1 + n)**2
            + by_r2 * 2 * ns / (n + ns)**2)
    return 1 - p / den, np.stack([by_d, by_a], axis=1)


def transfer(layers, substrate, lam=LAM):
    """Reflectance from field matching; layers = [(index, thickness)], top first."""
    e_field, h_field = np.ones(len(lam), complex), substrate + 0j
    for n, d in reversed(layers):
        x = 2 * np.pi * n * d / lam
        e_field, h_field = (np.cos(x)*e_field - 1j*np.sin(x)/n*h_field,
                            np.cos(x)*h_field - 1j*n*np.sin(x)*e_field)
    return np.abs((e_field - h_field) / (e_field + h_field))**2


def oxide_index(a=TRUE[1], b=CAUCHY_B, lam=LAM):
    return a + b / lam**2


def fit(spectra, weight):
    """Full nonlinear weighted least squares for many spectra at once."""
    spectra = np.atleast_2d(spectra)
    theta = np.tile(TRUE, (len(spectra), 1))
    for _ in range(9):
        model, jac = film(theta)
        wj = (jac.reshape(-1, len(LAM)) @ weight).reshape(jac.shape)
        normal = np.einsum('mik,mjk->mij', wj, jac)
        grad = np.einsum('mik,mk->mi', wj, spectra - model)
        step = np.linalg.solve(normal, grad[:, :, None])[:, :, 0]
        theta = theta + step
    assert np.max(np.abs(step) / np.array([1.0, 1e-3])) < 1e-4
    return theta


def noise_covariance(lam, white=WHITE, drift=DRIFT):
    gap = np.abs(lam[:, None] - lam[None, :])
    return white**2 * np.eye(len(lam)) + drift**2 * np.exp(-gap / CORR_LENGTH)


def sandwich(jac, weight, cov):
    a_mat = jac.T @ weight @ jac
    b_mat = jac.T @ weight @ cov @ weight @ jac
    a_inv = np.linalg.inv(a_mat)
    return a_mat, b_mat, a_inv, a_inv @ b_mat @ a_inv


def whitened(sample, reference):
    """Equals the unit matrix when sample = reference."""
    low_inv = np.linalg.inv(np.linalg.cholesky(reference))
    return low_inv @ sample @ low_inv.T


def sd(cov):
    return np.sqrt(np.diag(cov))


# Reflectance and derivatives against the transfer matrix
R0, jac0 = film(TRUE)
R0, J = R0[0], jac0[0].T
si = silicon_index(LAM)
assert np.allclose(R0, transfer([(oxide_index(), TRUE[0])], si), atol=1e-12)
for k, h in enumerate([1e-3, 1e-5]):
    up, dn = TRUE.copy(), TRUE.copy()
    up[k] += h
    dn[k] -= h
    slope = (transfer([(oxide_index(up[1]), up[0])], si)
             - transfer([(oxide_index(dn[1]), dn[0])], si)) / (2 * h)
    assert np.allclose(slope, J[:, k], rtol=1e-5, atol=1e-7)

# Reported, sandwich and optimal covariance
C = noise_covariance(LAM)
total_var = WHITE**2 + DRIFT**2
W = np.eye(len(LAM)) / total_var
C_inv = np.linalg.inv(C)
A, B, reported, V = sandwich(J, W, C)
F = J.T @ C_inv @ J
F_inv = np.linalg.inv(F)
price = np.linalg.eigvalsh(whitened(V, F_inv))
assert price.min() > 1 - 1e-8

# Scatter of nonlinear fits; 0.065 is five standard errors of a variance
tol = 5 * np.sqrt(2 / N_FITS)
noise = rng.standard_normal((N_FITS, len(LAM))) @ np.linalg.cholesky(C).T
fits = fit(R0 + noise, W)
mc = np.cov(fits.T)
assert np.allclose(whitened(mc, V), np.eye(2), atol=tol)
fits_opt = fit(R0 + noise, C_inv)
mc_opt = np.cov(fits_opt.T)
assert np.allclose(whitened(mc_opt, F_inv), np.eye(2), atol=tol)
# Same variance per pixel but no correlation: the report is then right
plain = np.sqrt(total_var) * rng.standard_normal(noise.shape)
mc_plain = np.cov(fit(R0 + plain, W).T)
assert np.allclose(whitened(mc_plain, reported), np.eye(2), atol=tol)

# Fisher matrix from numerically differentiated Gaussian log-likelihoods
scores = []
for k, h in enumerate([1e-3, 1e-5]):
    shift = np.zeros(2)
    shift[k] = h
    logs = [multivariate_normal.logpdf(R0 + noise, film(TRUE + sg*shift)[0][0], C)
            for sg in (1, -1)]
    scores.append((logs[0] - logs[1]) / (2 * h))
assert np.allclose(whitened(np.cov(np.array(scores)), F), np.eye(2), atol=tol)

# Coverage of nominal 95 % intervals and mean of the minimum chi-square
cover = np.mean(np.abs(fits[:, 0] - TRUE[0]) < 1.96 * sd(reported)[0])
cover_pred = erf(1.96 * sd(reported)[0] / sd(V)[0] / np.sqrt(2))
cover_sand = np.mean(np.abs(fits[:, 0] - TRUE[0]) < 1.96 * sd(V)[0])
assert abs(cover - cover_pred) < 0.025 and abs(cover_sand - 0.95) < 0.015
chi2 = np.sum((R0 + noise - film(fits)[0])**2, axis=1) / total_var
chi2_pred = np.trace(W @ C) - np.trace(reported @ B)
assert abs(chi2.mean() - chi2_pred) < 5 * chi2.std() / np.sqrt(N_FITS)
dof = len(LAM) - 2

# Covariance taken from 200 repeated spectra
V_rep = sandwich(J, W, np.cov(noise[:200].T))[3]
assert np.all(np.abs(sd(V_rep) / sd(V) - 1) < 0.25)

# Where a correct covariance does not give the inverse Fisher matrix
def logistic(x):
    return 0.25 / np.cosh(x / 2)**2


logistic_gain = (quad(lambda x: np.tanh(x/2)**2 * logistic(x), -40, 40)[0]
                 * quad(lambda x: x**2 * logistic(x), -40, 40)[0])
assert abs(logistic_gain - np.pi**2 / 9) < 1e-7


def score_sq(y, t=1.0, h=1e-4, slope=0.1):
    up = norm.logpdf(y, t + h, np.sqrt(slope * (t + h)))
    dn = norm.logpdf(y, t - h, np.sqrt(slope * (t - h)))
    return ((up - dn) / (2*h))**2 * norm.pdf(y, t, np.sqrt(slope * t))


fisher_var = quad(score_sq, -2.5, 4.5)[0]
assert abs(fisher_var - (1/0.1 + 0.1**2 / (2 * 0.1**2))) < 1e-4

print(f"film: d = {TRUE[0]:.0f} nm, a = {TRUE[1]:.3f}, b = {CAUCHY_B:.0f} nm^2")
print(f"silicon index at 450, 800 nm: {si[0]:.3f}, {si[-1]:.3f}")
print(f"wavelengths: {len(LAM)} from {LAM[0]:.0f} to {LAM[-1]:.0f} nm")
print(f"reflectance min, max: {R0.min():.4f}, {R0.max():.4f}")
print(f"white noise {WHITE:.4f}, drift {DRIFT:.4f}, length {CORR_LENGTH:.0f} nm")
print(f"assumed sd per pixel: {np.sqrt(total_var):.6f}")
print(f"A: dd {A[0,0]:.5g} nm^-2, da {A[0,1]:.5g} nm^-1, aa {A[1,1]:.5g}")
print(f"B: dd {B[0,0]:.5g} nm^-2, da {B[0,1]:.5g} nm^-1, aa {B[1,1]:.5g}")
print(f"F: dd {F[0,0]:.5g} nm^-2, da {F[0,1]:.5g} nm^-1, aa {F[1,1]:.5g}")
print("standard deviations of d (nm) and a, and correlation of d with a:")
for label, cov in [("reported", reported), ("sandwich", V),
                   ("nonlinear fits", mc), ("inverse Fisher", F_inv),
                   ("fits, right weights", mc_opt),
                   ("fits, uncorrelated noise", mc_plain),
                   ("sandwich, 200 repeats", V_rep)]:
    s = sd(cov)
    print(f"  {label}: {s[0]:.4f}, {s[1]:.6f}, {cov[0,1]/s[0]/s[1]:.4f}")
ratio = sd(V) / sd(reported)
print(f"sandwich/reported sd: d {ratio[0]:.3f}, a {ratio[1]:.3f}")
print(f"V relative to inverse Fisher, eigenvalues: {price[0]:.3f}, {price[1]:.3f}")
print(f"95% interval of d, reported sd: fits {cover:.3f}, formula {cover_pred:.3f}")
print(f"95% interval of d, sandwich sd: fits {cover_sand:.3f}")
print(f"mean min chi-square: fits {chi2.mean():.2f}, formula {chi2_pred:.2f}")
print(f"degrees of freedom {dof}, mean reduced chi-square {chi2_pred/dof:.3f}")
print(f"logistic noise, Fisher information x variance: {logistic_gain:.4f}")
print(f"one datum, mean t=1, variance 0.1t: Fisher {fisher_var:.3f}, 1/v = 10")

# Design: finer sampling of the same wavelength range
print("sampling (nm), points, sd of d (nm): reported, sandwich, optimal")
table = []
for spacing in (10.0, 5.0, 2.5, 1.25):
    lam = np.linspace(450.0, 800.0, int(round(350 / spacing)) + 1)
    jac = film(TRUE, lam)[1][0].T
    cov = noise_covariance(lam)
    _, _, rep, true_cov = sandwich(jac, np.eye(len(lam)) / total_var, cov)
    best = np.linalg.inv(jac.T @ np.linalg.solve(cov, jac))
    table.append([len(lam), sd(rep)[0], sd(true_cov)[0], sd(best)[0]])
    print("  {:.2f}, {:d}, {:.4f}, {:.4f}, {:.4f}".format(spacing, *table[-1]))
drift_only = noise_covariance(lam, white=0.0)
floor = sd(sandwich(jac, np.eye(len(lam)) / total_var, drift_only)[3])[0]
print(f"  drift alone at the finest sampling: {floor:.4f} nm")
first, last = table[0], table[-1]
assert abs(last[1] / first[1] / np.sqrt(first[0] / last[0]) - 1) < 0.1
assert last[2] / first[2] > 0.8

# Effects left out of the model: shift of the fitted parameters without noise
n_ox, d0 = oxide_index(), TRUE[0]
k_si = 0.13 * np.exp(-(LAM - 450) / 110)
band = 3.0 / np.sqrt(8 * np.log(2))
sin2 = np.sin(np.radians(5.0))**2 / 2
effects = {
    "silicon absorption (k = 0.13 at 450 nm)":
        transfer([(n_ox, d0)], si + 1j * k_si),
    "silicon index +0.5%": transfer([(n_ox, d0)], 1.005 * si),
    "silicon 10 K warmer (3e-4 per K)": transfer([(n_ox, d0)], si + 3e-3),
    "oxide dispersion b +20%":
        transfer([(oxide_index(b=1.2 * CAUCHY_B), d0)], si),
    "0.7 nm interface layer, index 2": transfer([(n_ox, d0), (2.0, 0.7)], si),
    "3 nm bandwidth (FWHM)":
        (film(TRUE, LAM + band)[0][0] + film(TRUE, LAM - band)[0][0]) / 2,
    "5 degree half-angle cone (phase only)":
        transfer([(n_ox, d0 * np.sqrt(1 - sin2 / n_ox**2))], si),
    "lamp gain +0.1%": 1.001 * R0,
}
G = reported @ J.T @ W
print("neglected effects, shift of d (nm) and of a:")
for label, spectrum in effects.items():
    change = spectrum - R0
    linear = G @ change / sd(V)
    small = (fit(R0 + 1e-3 * change, W)[0] - TRUE) / 1e-3 / sd(V)
    assert np.allclose(small, linear, atol=0.02 * np.linalg.norm(linear) + 1e-3)
    move = fit(spectrum, W)[0] - TRUE
    print(f"  {label}: {move[0]:+.3f}, {move[1]:+.5f}")
mean_shift = fits[:, 0].mean() - TRUE[0]
print(f"mean shift of d in noisy fits: {mean_shift:+.4f} nm,"
      f" standard error {sd(mc)[0]/np.sqrt(N_FITS):.4f} nm")
strong = sd(np.cov(fit(R0 + 5 * noise, W).T)) / (5 * sd(V))
print(f"noise x5, fits/sandwich sd: d {strong[0]:.3f}, a {strong[1]:.3f}")
print("success")
```

Output:

```
film: d = 500 nm, a = 1.448, b = 3600 nm^2
silicon index at 450, 800 nm: 4.682, 3.691
wavelengths: 71 from 450 to 800 nm
reflectance min, max: 0.0921, 0.3963
white noise 0.0005, drift 0.0010, length 40 nm
assumed sd per pixel: 0.001118
A: dd 432.43 nm^-2, da 1.4972e+05 nm^-1, aa 5.3471e+07
B: dd 2323.5 nm^-2, da 8.1265e+05 nm^-1, aa 3.0022e+08
F: dd 96.803 nm^-2, da 33773 nm^-1, aa 1.1986e+07
standard deviations of d (nm) and a, and correlation of d with a:
  reported: 0.2754, 0.000783, -0.9846
  sandwich: 0.8527, 0.002455, -0.9914
  nonlinear fits: 0.8532, 0.002454, -0.9914
  inverse Fisher: 0.7803, 0.002217, -0.9915
  fits, right weights: 0.7796, 0.002212, -0.9914
  fits, uncorrelated noise: 0.2768, 0.000786, -0.9849
  sandwich, 200 repeats: 0.9074, 0.002584, -0.9921
sandwich/reported sd: d 3.096, a 3.135
V relative to inverse Fisher, eigenvalues: 1.097, 1.342
95% interval of d, reported sd: fits 0.473, formula 0.473
95% interval of d, sandwich sd: fits 0.948
mean min chi-square: fits 55.65, formula 55.80
degrees of freedom 69, mean reduced chi-square 0.809
logistic noise, Fisher information x variance: 1.0966
one datum, mean t=1, variance 0.1t: Fisher 10.500, 1/v = 10
sampling (nm), points, sd of d (nm): reported, sandwich, optimal
  10.00, 36, 0.3888, 0.8617, 0.7944
  5.00, 71, 0.2754, 0.8527, 0.7803
  2.50, 141, 0.1949, 0.8486, 0.7729
  1.25, 281, 0.1379, 0.8467, 0.7686
  drift alone at the finest sampling: 0.8444 nm
neglected effects, shift of d (nm) and of a:
  silicon absorption (k = 0.13 at 450 nm): +0.471, -0.00054
  silicon index +0.5%: +2.141, -0.00629
  silicon 10 K warmer (3e-4 per K): +0.323, -0.00095
  oxide dispersion b +20%: +0.236, +0.00164
  0.7 nm interface layer, index 2: +0.581, +0.00009
  3 nm bandwidth (FWHM): +0.063, -0.00016
  5 degree half-angle cone (phase only): -0.444, -0.00000
  lamp gain +0.1%: +0.232, -0.00069
mean shift of d in noisy fits: -0.0042 nm, standard error 0.0078 nm
noise x5, fits/sandwich sd: d 1.001, a 1.001
success
```
